# Why a ballistic channel has resistance, and where it heats: a program that tests the result

```python
"""
Ballistic channel between two reservoirs: results under test.
  Two-terminal resistance R = h/(g e^2 M), with M open modes and degeneracy g.
  A weak probe inside reads the midpoint of the reservoir potentials, so
  the interior drop is zero. The heat I*V is released outside the channel,
  half on each side if M does not depend on energy.
Symbols: mu = electrochemical potential, T = transmission, N = lead modes,
  V = bias, EF = Fermi energy, kT = thermal energy.
Lattice tests use hopping = 1 and lattice spacing = 1.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import trapezoid
from scipy.special import expit
from scipy import constants as const


# ---------- 1. Wave calculation of a smoothly opening constriction ----------
def laplacian(size):
    return sp.diags([-np.ones(size - 1), 2 * np.ones(size),
                     -np.ones(size - 1)], [-1, 0, 1])


def constriction(half_width, channel_length, energy=0.6):
    pad, taper, curvature = 16, 40, 0.01
    y = np.arange(-half_width, half_width + 1)
    ny = len(y)
    u = (np.arange(taper) + 0.5) / taper
    rise = 3 * u**2 - 2 * u**3
    shape = np.concatenate([np.zeros(pad), rise, np.ones(channel_length),
                            rise[::-1], np.zeros(pad)])
    nx = len(shape)
    potential = curvature * np.outer(shape, y**2).ravel()
    hamiltonian = (sp.kron(sp.identity(nx), laplacian(ny))
                   + sp.kron(laplacian(nx), sp.identity(ny))
                   + sp.diags(potential))
    # Semi-infinite wide leads, solved mode by mode.
    eps, chi = np.linalg.eigh(laplacian(ny).toarray())
    z = (energy - eps - 2) / 2
    is_open = np.abs(z) < 1
    root = np.sqrt(np.abs(z**2 - 1))
    factor = np.where(is_open, z - 1j * root, z - np.sign(z) * root)
    sigma = (chi * factor) @ chi.T
    ends = sp.csr_matrix((np.ones(2), ([0, nx - 1], [0, nx - 1])),
                         shape=(nx, nx))
    matrix = (energy * sp.identity(nx * ny) - hamiltonian
              - sp.kron(ends, sp.csr_matrix(sigma)))
    inject = chi[:, is_open] * np.sqrt(2 * root[is_open])
    n_open = inject.shape[1]
    rhs = np.zeros((nx * ny, 2 * n_open), complex)
    rhs[:ny, :n_open] = inject
    rhs[-ny:, n_open:] = inject
    psi = splu(matrix.tocsc()).solve(rhs).reshape(nx, ny, 2 * n_open)
    from_left, from_right = psi[:, :, :n_open], psi[:, :, n_open:]
    transmission = np.sum(np.abs(inject.T @ from_left[-1])**2)
    slice_current = 2 * np.imag(np.sum(
        from_left[:-1].conj() * from_left[1:], axis=(1, 2)))
    rho_left = np.sum(np.abs(from_left)**2, axis=2)
    rho_right = np.sum(np.abs(from_right)**2, axis=2)
    total = rho_left + rho_right
    start = pad + taper
    inside = slice(start + 10, start + channel_length - 10)
    centre = slice(half_width - 6, half_width + 7)
    local_mu = (rho_left / total)[inside, centre]
    lead_mu = rho_left[:pad].sum() / total[:pad].sum()
    far_mu = rho_left[-pad:].sum() / total[-pad:].sum()
    # Independent mode count from the cross-section of the uniform channel.
    section = laplacian(ny).toarray() + np.diag(curvature * y**2)
    modes = int(np.sum(np.linalg.eigvalsh(section) < energy))
    return dict(T=transmission, M=modes, N=n_open, local=local_mu,
                lead=lead_mu, far=far_mu, current=slice_current)


wide = constriction(40, 40)
narrow = constriction(20, 40)
longer = constriction(20, 80)
for case in (wide, narrow, longer):
    assert abs(case["T"] - case["M"]) < 0.02
    assert np.max(np.abs(case["local"] - 0.5)) < 0.03
    assert np.ptp(case["current"]) < 1e-7
    assert abs(case["current"].mean() - case["T"]) < 1e-7
assert abs(longer["T"] - narrow["T"]) < 0.02
assert wide["lead"] > 0.85 and wide["far"] < 0.15
assert (1 - wide["lead"]) < 0.75 * (1 - narrow["lead"])


# ---------- 2. Explicit floating probes on a one-mode chain ----------
def four_probe(barrier, coupling, k=np.pi / 4):
    size, probe_sites = 25, 8
    h = np.diag(-np.ones(size - 1), 1) + np.diag(-np.ones(size - 1), -1)
    h[12, 12] = barrier
    gammas = np.zeros((4, size))          # source, drain, probe 1, probe 2
    gammas[0, 0] = gammas[1, -1] = 2 * np.sin(k)
    gammas[2, :probe_sites] = coupling
    gammas[3, -probe_sites:] = coupling
    self_energy = -0.5j * gammas.sum(axis=0)
    self_energy[[0, -1]] -= np.cos(k)
    green = np.linalg.inv(-2 * np.cos(k) * np.eye(size) - h
                          - np.diag(self_energy))
    trans = gammas @ np.abs(green)**2 @ gammas.T
    np.fill_diagonal(trans, 0)
    conductance = np.diag(trans.sum(axis=1)) - trans
    probes = np.linalg.solve(conductance[2:, 2:], -conductance[2:, 0])
    mu = np.array([1.0, 0.0, *probes])
    return (conductance @ mu)[0], probes[0] - probes[1]


clean_current, clean_drop = four_probe(0.0, 1e-6)
assert abs(clean_current - 1) < 1e-4 and abs(clean_drop) < 1e-4
weak = 1e-4
absorbed_fraction = 8 * weak / (2 * np.sin(np.pi / 4))
_, weak_drop = four_probe(0.0, weak)
assert abs(weak_drop / (absorbed_fraction / 2) - 1) < 0.02
barrier_current, barrier_drop = four_probe(1.0, 1e-6)
barrier_T = 1 / (1 + 1 / (2 * np.sin(np.pi / 4))**2)
assert abs(barrier_current - barrier_T) < 1e-4
assert abs(barrier_drop / barrier_current
           - (1 - barrier_T) / barrier_T) < 1e-4

# ---------- 3. Place of the heat: relaxing leads, elastic channel ----------
# Unit bias and one channel mode; cells take in no net charge in steady state.
cells, relax, lead_modes = 60, 0.1, 1000.0


def absorbed(sources):
    """Net intake of source, lead cells and drain for given emissions."""
    inner = sources[1:-1]
    right, left = np.empty(2 * cells), np.empty(2 * cells)

    def sweep(flow, order, store):
        for i in order:
            store[i] = flow
            flow = (1 - relax) * flow + relax * inner[i]
        return flow

    a = sweep(sources[0], range(cells), right)
    b = sweep(sources[-1], range(2 * cells - 1, cells - 1, -1), left)
    pass_prob = 1 / lead_modes
    out_right = sweep(pass_prob * a + (1 - pass_prob) * b,
                      range(cells, 2 * cells), right)
    out_left = sweep(pass_prob * b + (1 - pass_prob) * a,
                     range(cells - 1, -1, -1), left)
    intake = lead_modes * relax * (right + left - 2 * inner)
    return np.concatenate([[lead_modes * (out_left - sources[0])], intake,
                           [lead_modes * (out_right - sources[-1])]])


intake_map = np.column_stack([absorbed(e) for e in np.eye(2 * cells + 2)])
mu_net = np.zeros(2 * cells + 2)
mu_net[0] = 1.0
mu_net[1:-1] = np.linalg.solve(intake_map[1:-1, 1:-1],
                               -intake_map[1:-1, 0])
# Integral of E*(f_a - f_b) is (a^2 - b^2)/2 at equal temperature: check it.
grid = np.linspace(-30, 30, 60001)
moment = trapezoid(grid * (expit(1.3 - grid) - expit(-0.4 - grid)), grid)
assert abs(moment - (1.3**2 - 0.4**2) / 2) < 1e-6
heat = intake_map @ (mu_net**2 / 2) - mu_net * (intake_map @ mu_net)
net_current = -(intake_map @ mu_net)[0]
source_heat = heat[cells:0:-1]            # ordered outward from the mouth
drain_heat = heat[cells + 1:-1]
predicted = 0.5 * relax * (1 - relax)**np.arange(15)
assert np.max(np.abs(source_heat[:15] / predicted - 1)) < 0.03
assert np.max(np.abs(drain_heat[:15] / predicted - 1)) < 0.03
assert abs(heat.sum() - net_current) < 1e-7
near_share = source_heat[:10].sum() / (source_heat.sum() + heat[0])

# ---------- 4. Graphene constriction, engineering units ----------
e, h_planck, hbar = const.e, const.h, const.hbar
width, length, lead_width = 300e-9, 500e-9, 20e-6
density, speed, temperature, bias = 1e16, 1e6, 4.0, 1e-3
degeneracy = 4
k_fermi = np.sqrt(np.pi * density)
fermi_ev = hbar * speed * k_fermi / e
kt_ev = const.k * temperature / e
modes = k_fermi * width / np.pi
modes_lead = k_fermi * lead_width / np.pi
resistance = h_planck / (degeneracy * e**2 * modes)
current = bias / resistance
power = current * bias

# Direct integral over momentum and angle, without counting modes.
energy = np.linspace(fermi_ev - 0.02, fermi_ev + 0.02, 40001)
mu_s, mu_d = fermi_ev + bias / 2, fermi_ev - bias / 2
window = expit((mu_s - energy) / kt_ev) - expit((mu_d - energy) / kt_ev)
theta = np.linspace(-np.pi / 2, np.pi / 2, 4001)
angle_part = trapezoid(np.cos(theta), theta)
k_values = energy * e / (hbar * speed)
flux = (degeneracy * e * speed * width / (4 * np.pi**2) * angle_part
        * k_values * window * e / (hbar * speed))   # ampere per eV
current_direct = trapezoid(flux, energy)
heat_source = trapezoid(flux * (mu_s - energy), energy)
heat_drain = trapezoid(flux * (energy - mu_d), energy)
assert abs(current_direct / current - 1) < 1e-5
assert abs((heat_source + heat_drain) / power - 1) < 1e-5
imbalance = (heat_drain - heat_source) / power
imbalance_formula = (bias / 6 + 2 * np.pi**2 * kt_ev**2
                     / (3 * bias)) / fermi_ev
assert abs(imbalance / imbalance_formula - 1) < 1e-3

# Neglected effects, from rough typical inputs.
edge_T = 0.8
mean_free_path = 10e-6
metal_contact = 100e-6                    # ohm metre, per contact
metal_lead = 5.0                          # ohm, per side
sound_speed = 2e4
extra_bulk = resistance * length / (np.pi / 2 * mean_free_path)
extra_metal = 2 * metal_contact / lead_width
relax_length = (hbar * speed / e * fermi_ev
                / (bias**2 + (np.pi * kt_ev)**2))
phonon_temperature = 2 * hbar * sound_speed * k_fermi / const.k
lorenz = np.pi**2 / 3 * (const.k / e)**2
hot = np.sqrt(temperature**2 + power * metal_lead / lorenz)

# ---------- Output ----------
print("LATTICE CONSTRICTION (potentials as fraction of bias)")
print(f"channel modes M: {wide['M']}; lead modes N: {wide['N']}")
print(f"total transmission, wide leads: {wide['T']:.5f}")
print(f"transmission, channel 40 sites: {narrow['T']:.5f}")
print(f"transmission, channel 80 sites: {longer['T']:.5f}")
print(f"probe in source lead: {wide['lead']:.3f}")
print(f"probe inside, lowest: {wide['local'].min():.4f}")
print(f"probe inside, highest: {wide['local'].max():.4f}")
print(f"probe in drain lead: {wide['far']:.3f}")
print(f"source lead at half the width: {narrow['lead']:.3f}")
print(f"equal-mode estimate 1-M/2N: {1-wide['M']/(2*wide['N']):.3f}")
print("FLOATING PROBES ON ONE MODE")
print(f"clean channel, drop/bias: {clean_drop:.1e}")
print(f"absorbed fraction a: {absorbed_fraction:.3e}")
print(f"drop/bias caused by these probes: {weak_drop:.3e}")
print(f"barrier transmission: {barrier_T:.4f}")
print(f"barrier drop/bias: {barrier_drop:.4f}")
print(f"barrier R4 / one-mode R: {barrier_drop/barrier_current:.4f}")
print("HEAT IN RELAXING LEADS")
print(f"relaxation probability per cell: {relax:.2f}")
print(f"source-side share of heat: {heat[:cells+1].sum()/heat.sum():.4f}")
print(f"share of that within 10 cells: {near_share:.3f}")
print("GRAPHENE CONSTRICTION")
print(f"width: {width*1e9:.0f} nm; length: {length*1e9:.0f} nm")
print(f"lead width: {lead_width*1e6:.0f} um")
print(f"density: {density*1e-4:.1e} cm^-2; speed: {speed:.1e} m/s")
print(f"temperature: {temperature:.1f} K; bias: {bias*1e3:.1f} mV")
print(f"Fermi wavenumber: {k_fermi*1e-9:.4f} nm^-1")
print(f"Fermi energy: {fermi_ev*1e3:.1f} meV; kT: {kt_ev*1e3:.3f} meV")
print(f"modes in channel: {modes:.2f}; in lead: {modes_lead:.0f}")
print(f"one-mode resistance h/4e^2: {h_planck/(4*e**2):.1f} ohm")
print(f"two-terminal resistance: {resistance:.1f} ohm")
print(f"between wide leads: {resistance*(1-modes/modes_lead):.1f} ohm")
print(f"current: {current*1e6:.3f} uA")
print(f"current by direct integral: {current_direct*1e6:.3f} uA")
print(f"potential step at each mouth: {bias*500:.2f} mV")
print(f"total heat: {power*1e9:.3f} nW")
print(f"source heat, mode steps smoothed: {heat_source*1e9:.3f} nW")
print(f"drain heat, mode steps smoothed: {heat_drain*1e9:.3f} nW")
print(f"(drain-source)/total heat, mode steps smoothed: {imbalance*100:.2f} %")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"edge transmission {edge_T:.1f}: R = {resistance/edge_T:.0f} ohm")
print(f"its interior drop, modes weighted equally: {(1-edge_T)*bias*1e3:.2f} mV")
print(f"mean free path: {mean_free_path*1e6:.0f} um")
print(f"added channel resistance, rough interpolation: {extra_bulk:.1f} ohm")
print(f"metal contact, each: {metal_contact*1e6:.0f} ohm um")
print(f"both metal contacts: {extra_metal:.1f} ohm")
print(f"half-mode counting uncertainty: {50/modes:.1f} %")
print(f"electron-electron length, without prefactor and logarithm: {relax_length*1e6:.0f} um")
print(f"phonon freezing scale: {phonon_temperature:.0f} K")
print(f"metal lead resistance, each: {metal_lead:.1f} ohm")
print(f"metal electron temperature: {hot:.2f} K")
print("ALL CHECKS PASSED")
```

Output:

```
LATTICE CONSTRICTION (potentials as fraction of bias)
channel modes M: 3; lead modes N: 20
total transmission, wide leads: 2.99997
transmission, channel 40 sites: 2.99997
transmission, channel 80 sites: 2.99990
probe in source lead: 0.943
probe inside, lowest: 0.4980
probe inside, highest: 0.5020
probe in drain lead: 0.057
source lead at half the width: 0.886
equal-mode estimate 1-M/2N: 0.925
FLOATING PROBES ON ONE MODE
clean channel, drop/bias: 2.8e-06
absorbed fraction a: 5.657e-04
drop/bias caused by these probes: 2.827e-04
barrier transmission: 0.6667
barrier drop/bias: 0.3333
barrier R4 / one-mode R: 0.5000
HEAT IN RELAXING LEADS
relaxation probability per cell: 0.10
source-side share of heat: 0.5000
share of that within 10 cells: 0.648
GRAPHENE CONSTRICTION
width: 300 nm; length: 500 nm
lead width: 20 um
density: 1.0e+12 cm^-2; speed: 1.0e+06 m/s
temperature: 4.0 K; bias: 1.0 mV
Fermi wavenumber: 0.1772 nm^-1
Fermi energy: 116.7 meV; kT: 0.345 meV
modes in channel: 16.93; in lead: 1128
one-mode resistance h/4e^2: 6453.2 ohm
two-terminal resistance: 381.3 ohm
between wide leads: 375.5 ohm
current: 2.623 uA
current by direct integral: 2.623 uA
potential step at each mouth: 0.50 mV
total heat: 2.623 nW
source heat, mode steps smoothed: 1.301 nW
drain heat, mode steps smoothed: 1.322 nW
(drain-source)/total heat, mode steps smoothed: 0.81 %
NEGLECTED EFFECTS (rough inputs)
edge transmission 0.8: R = 477 ohm
its interior drop, modes weighted equally: 0.20 mV
mean free path: 10 um
added channel resistance, rough interpolation: 12.1 ohm
metal contact, each: 100 ohm um
both metal contacts: 10.0 ohm
half-mode counting uncertainty: 3.0 %
electron-electron length, without prefactor and logarithm: 35 um
phonon freezing scale: 54 K
metal lead resistance, each: 5.0 ohm
metal electron temperature: 4.07 K
ALL CHECKS PASSED
```
